# Donor binding in quantum wells with infinite and finite barriers: a program that tests the result

```python
# Result under test: binding energy of a donor at the centre of a quantum well,
# from the trial function f(z) exp(-r/lambda), is
#     E_b = max over kappa of  -kappa^2/4 + 2 kappa/(1+u),   kappa = 2/lambda,
#     u = -d ln A / d ln kappa,   A = integral of f(z)^2 exp(-kappa |z|) dz.
# Infinite barriers: E_b rises from 1 to 4 as the width goes to zero.
# Finite barriers: E_b tends to 1 at both ends and has a maximum between.
# Units: effective Rydberg and effective Bohr radius, H = -Laplacian + V(z) - 2/r,
# V = 0 in the well |z| < width/2 and V = barrier outside.
# f: lowest subband state, cos(k z) inside, decaying as exp(-q |z|) outside.
import numpy as np
from scipy import constants as const
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

INF = np.inf


def subband(width, barrier):
    """Wave number k and decay constant q of the lowest subband."""
    if np.isinf(barrier):
        return np.pi / width, INF
    root = np.sqrt(barrier)
    k = brentq(lambda x: x - root * np.cos(x * width / 2),
               0, min(root, np.pi / width))
    return k, k * np.tan(k * width / 2)


def mean_u(kappa, width, k, q):
    """u from the closed form of A; derivative by the complex step."""
    h = width / 2
    c = kappa + 1e-20j
    decay = np.exp(-c * h)
    A = 0.5 * ((1 - decay) / c
               + (c + decay * (2 * k * np.sin(2 * k * h)
                               - c * np.cos(2 * k * h))) / (c**2 + 4 * k**2))
    if np.isfinite(q):
        A += np.cos(k * h)**2 * decay / (c + 2 * q)
    return -kappa * (A.imag / 1e-20) / A.real


def functional(kappa, u):
    return -kappa**2 / 4 + 2 * kappa / (1 + u)


def maximize(func, low, high, tol=1e-8):
    res = minimize_scalar(lambda x: -func(x), bounds=(low, high),
                          method="bounded", options={"xatol": tol})
    return -res.fun, res.x


def binding(width, barrier=INF):
    """Variational binding energy and best kappa, donor at the centre."""
    k, q = subband(width, barrier)
    return maximize(lambda x: functional(x, mean_u(x, width, k, q)), 0.2, 5)


def envelope(z, width, k, q):
    s = np.where(z.real < 0, -z, z)
    inside = np.cos(k * s)
    if np.isinf(q):
        return inside
    h = width / 2
    return np.where(s.real < h, inside, np.cos(k * h) * np.exp(-q * (s - h)))


def gauss_panels(breaks, order):
    x, w = np.polynomial.legendre.leggauss(order)
    half = np.diff(breaks)[:, None] / 2
    mid = (breaks[1:] + breaks[:-1])[:, None] / 2
    return (mid + half * x).ravel(), (half * w).ravel()


def z_rule(width, q, z_donor):
    h = width / 2
    points = [-h, z_donor, h]
    if np.isfinite(q):
        tail = 40 / (1 + 2 * q)
        points += [-h - tail, h + tail]
    return gauss_panels(np.unique(points), 80)


def offset_functional(kappa, width, k, q, z_donor):
    """Same functional for a donor at z_donor, moments by quadrature."""
    z, w = z_rule(width, q, z_donor)
    dist = np.abs(z - z_donor)
    weight = w * envelope(z, width, k, q)**2 * np.exp(-kappa * dist)
    return functional(kappa, kappa * np.sum(weight * dist) / np.sum(weight))


def offset_binding(width, barrier, z_donor):
    k, q = subband(width, barrier)
    return maximize(lambda x: offset_functional(x, width, k, q, z_donor),
                    0.2, 5)[0]


def direct_binding(kappa, width, barrier, z_donor):
    """E_0 - <H> from the definition: full gradient, full potential."""
    k, q = subband(width, barrier)
    z, wz = z_rule(width, q, z_donor)
    x, wx = np.polynomial.laguerre.laggauss(24)
    dist = np.abs(z - z_donor)[:, None]
    r = dist + x / kappa
    rho = np.sqrt(r**2 - dist**2)
    volume = wz[:, None] * wx * np.exp(x) / kappa * r
    zz = z[:, None] + 0 * rho

    def psi(p, s):
        return (envelope(s, width, k, q)
                * np.exp(-kappa / 2 * np.sqrt(p**2 + (s - z_donor)**2)))

    step = 1e-20
    d_rho = psi(rho + 1j * step, zz).imag / step
    d_z = psi(rho, zz + 1j * step).imag / step
    value = psi(rho, zz)
    potential = np.where(np.abs(zz) < width / 2, 0.0, barrier) - 2 / r
    energy = np.sum(volume * (d_rho**2 + d_z**2 + potential * value**2))
    return k**2 - energy / np.sum(volume * value**2)


def spline_table(breaks, kink=None, degree=5):
    """Splines vanishing at the outer end; slope may jump at the kink."""
    inner = breaks[1:-1]
    copies = np.ones(len(inner), dtype=int)
    if kink is not None:
        copies[kink - 1] = degree
    knots = np.concatenate([[breaks[0]] * (degree + 1),
                            np.repeat(inner, copies),
                            [breaks[-1]] * (degree + 1)])
    spline = BSpline(knots, np.eye(len(knots) - degree - 1), degree)
    x, w = gauss_panels(breaks, 12)
    return x, w, spline(x)[:, :-1], spline(x, 1)[:, :-1]


def diagonalize(width, barrier=INF, mass_ratio=1.0):
    """Lowest energies without and with the central donor, spline basis in
    (rho, z), even in z. mass_ratio = barrier mass / well mass."""
    h = width / 2
    breaks, kink = h * np.array([0, 0.03, 0.1, 0.25, 0.5, 1]), None
    if np.isfinite(barrier):
        breaks = np.concatenate([breaks, h + np.geomspace(0.05, 16, 8)])
        kink = 5
    z, wz, Bz, Dz = spline_table(breaks, kink)
    p, wp, Bp, Dp = spline_table(np.append(0, np.geomspace(0.005, 16, 12)))
    wp = wp * p
    inside = z < h
    inv_mass = np.where(inside, 1.0, 1 / mass_ratio)
    pot = np.where(inside, 0.0, barrier)
    Sz = (Bz.T * wz) @ Bz
    Tz = (Bz.T * (wz * inv_mass)) @ Bz
    Hz = (Dz.T * (wz * inv_mass)) @ Dz + (Bz.T * (wz * pot)) @ Bz
    Sp = (Bp.T * wp) @ Bp
    Kp = (Dp.T * wp) @ Dp
    coulomb = 2 * wp[:, None] * wz / np.sqrt(p[:, None]**2 + z**2)
    pair_p = (Bp[:, :, None] * Bp[:, None, :]).reshape(len(p), -1)
    pair_z = (Bz[:, :, None] * Bz[:, None, :]).reshape(len(z), -1)
    n_p, n_z = Bp.shape[1], Bz.shape[1]
    C = (pair_p.T @ coulomb @ pair_z).reshape(n_p, n_p, n_z, n_z)
    C = C.transpose(0, 2, 1, 3).reshape(n_p * n_z, n_p * n_z)
    H = np.kron(Sp, Hz) + np.kron(Kp, Tz) - C
    free = eigh(Hz, Sz, eigvals_only=True, subset_by_index=[0, 0])[0]
    bound = eigh(H, np.kron(Sp, Sz), eigvals_only=True,
                 subset_by_index=[0, 0])[0]
    return free, bound


def diag_binding(width, barrier=INF, mass_ratio=1.0):
    free, bound = diagonalize(width, barrier, mass_ratio)
    return free - bound


def best_width(barrier):
    grid = np.geomspace(0.01, 5, 60)
    i = int(np.argmax([binding(L, barrier)[0] for L in grid]))
    return maximize(lambda L: binding(L, barrier)[0],
                    grid[i - 1], grid[i + 1], 1e-6)


def mean_distance(width, barrier):
    """Mean |z| in the subband state: u/kappa for vanishing kappa."""
    return mean_u(1e-5, width, *subband(width, barrier)) / 1e-5


def barrier_share(width, barrier):
    k, q = subband(width, barrier)
    z, w = z_rule(width, q, 0.0)
    density = w * envelope(z, width, k, q)**2
    return density[np.abs(z) > width / 2].sum() / density.sum()


# Example parameters: rough typical values for a GaAs/AlGaAs well
mass, eps, barrier_meV = 0.067, 12.9, 240.0
barrier_mass, barrier_eps, gap_meV = 0.092, 12.0, 1500.0
sheet_cm2, well_nm = 1e10, 5.0
hartree_ry = const.value("Rydberg constant times hc in eV") * 1e3
ry = hartree_ry * mass / eps**2
bohr = const.value("Bohr radius") * 1e9 * eps / mass
V0 = barrier_meV / ry

# The functional against quadrature of the full Hamiltonian
for kappa, width, wall in [(3.0, 1.0, INF), (2.5, 0.8, 40.0), (2.2, 0.2, 40.0)]:
    short = functional(kappa, mean_u(kappa, width, *subband(width, wall)))
    assert abs(short - direct_binding(kappa, width, wall, 0.0)) < 1e-7
for kappa, width, wall, zi in [(2.0, 0.8, 40.0, 0.4), (1.5, 2.0, INF, 0.6)]:
    short = offset_functional(kappa, width, *subband(width, wall), zi)
    assert abs(short - direct_binding(kappa, width, wall, zi)) < 1e-7

# The diagonalization against the bulk donor, energy -1 without any well
bulk = diagonalize(1.0, 0.0)[1]
assert abs(bulk + 1) < 5e-4

# Infinite barriers: monotone rise, both limits and their first corrections
widths = np.geomspace(1e-3, 60, 80)
curve = np.array([binding(L)[0] for L in widths])
assert np.all(np.diff(curve) < 0) and curve[0] < 4 and curve[-1] > 1
for kappa in (1.0, 2.0, 4.0):
    u_values = [mean_u(kappa, L, *subband(L, INF)) for L in widths[:65]]
    assert np.all(np.diff(u_values) > 0) and 0 < u_values[0] < u_values[-1] < 1
narrow_slope = (4 - binding(1e-4)[0]) / 1e-4
narrow_formula = 32 * (0.25 - 1 / np.pi**2)
assert abs(narrow_slope / narrow_formula - 1) < 0.01
wide_ratio = (binding(150.0)[0] - 1) * 150.0**2 / np.pi**2
assert abs(wide_ratio - 1) < 0.01
edge_wide = offset_binding(100.0, INF, 50.0)
assert abs(edge_wide - 0.25) < 3e-3

print(f"effective Rydberg {ry:.3f} meV, effective Bohr radius {bohr:.2f} nm")
print(f"barrier {barrier_meV:.0f} meV = {V0:.2f} Ry")
print(f"bulk donor energy from diagonalization {bulk:.5f} Ry")
print(f"narrow-well slope: computed {narrow_slope:.3f}, "
      f"formula {narrow_formula:.3f} Ry per Bohr radius")
print(f"wide well, (E_b-1) L^2/pi^2 at L=150: {wide_ratio:.4f}")
print(f"interface donor, infinite well, L=100: {edge_wide:.4f} Ry")
print("Infinite well: L (a), lambda (a), E_b variational, diagonalized (Ry)")
for L in (0.01, 0.1, 0.5, 1.0, 2.0, 5.0, 10.0):
    value, kappa = binding(L)
    true = diag_binding(L)
    assert value - 1e-3 < true < min(4, 1 + (np.pi / L)**2) + 1e-3
    assert true - value < 0.1 * true
    print(f"  {L:5.2f}  {2 / kappa:.4f}  {value:.4f}  {true:.4f}")

# Finite barriers: one hump, value 1 at both ends, above 1 everywhere
widths = np.geomspace(0.002, 30, 100)
curve = np.array([binding(L, V0)[0] for L in widths])
signs = np.sign(np.diff(curve))
assert np.all(curve > 1) and np.count_nonzero(np.diff(signs)) == 1
assert signs[0] > 0 and signs[-1] < 0 and curve[-1] < 1.02
thin_ratio = (binding(1e-4, V0)[0] - 1) / (V0 * 1e-4 / 2)
assert abs(thin_ratio - 1) < 0.02
thin_true = diag_binding(0.002, V0)
# the box of the diagonalization, 16 Bohr radii, shifts E_0 by about 0.005
assert abs(thin_true - 1 - V0 * 0.002 / 2) < 0.03
print(f"thin finite well, (E_b-1)/(V0 L/2) at L=0.0001: {thin_ratio:.4f}")
print(f"thin finite well, L=0.002, diagonalized: {thin_true:.3f} Ry")

print("Width nm; E_b meV: infinite, finite, finite diagonalized;"
      " E_0 meV; share in barrier")
for nm in (0.5, 1.0, 2.0, 3.0, 5.0, 10.0, 20.0, 40.0):
    L = nm / bohr
    value, true = binding(L, V0)[0], diag_binding(L, V0)
    level = subband(L, V0)[0]**2
    assert value - 1e-3 < true < min(4, 1 + level) + 1e-3
    assert true - value < 0.1 * true
    print(f"  {nm:4.1f}  {binding(L)[0] * ry:6.2f}  {value * ry:6.2f}"
          f"  {true * ry:6.2f}  {level * ry:6.1f}  {barrier_share(L, V0):.3f}")

peak, L_peak = best_width(V0)
true_peak, true_L = maximize(lambda L: diag_binding(L, V0),
                             0.4 * L_peak, 2.5 * L_peak, 0.002)
assert true_peak > peak - 1e-3 and 0.5 < true_L / L_peak < 2
tight, L_tight = maximize(lambda L: -mean_distance(L, V0), 0.05, 2.0)
assert 0.5 < L_peak / L_tight < 2
print(f"maximum, variational: {peak:.3f} Ry = {peak * ry:.2f} meV"
      f" at {L_peak * bohr:.2f} nm")
print(f"maximum, diagonalized: {true_peak:.3f} Ry = {true_peak * ry:.2f} meV"
      f" at {true_L * bohr:.2f} nm")
print(f"smallest mean |z| of subband: {-tight * bohr:.3f} nm"
      f" at width {L_tight * bohr:.2f} nm")
peaks = []
for wall in (120.0, 240.0, 480.0):
    top, L_top = best_width(wall / ry)
    peaks.append((top, L_top))
    print(f"  barrier {wall:.0f} meV: maximum {top * ry:.2f} meV"
          f" at {L_top * bohr:.2f} nm")
assert peaks[0][0] < peaks[1][0] < peaks[2][0]
assert peaks[0][1] > peaks[1][1] > peaks[2][1]

# Size of neglected effects in the example well
L = well_nm / bohr
central, kappa = binding(L, V0)
edge = offset_binding(L, V0, L / 2)
assert edge < central
ratio = barrier_mass / mass
same_mass, heavy = diag_binding(L, V0), diag_binding(L, V0, ratio)
thin_heavy = diag_binding(0.001, V0, ratio)
assert abs(thin_heavy - ratio) < 0.08
ry_low = hartree_ry * mass / barrier_eps**2
bohr_low = bohr * barrier_eps / eps
low_eps = binding(well_nm / bohr_low, barrier_meV / ry_low)[0] * ry_low
level_meV = subband(L, V0)[0]**2 * ry
print(f"Neglected effects (bindings variational unless marked), {well_nm:.0f} nm well, central donor"
      f" {central * ry:.2f} meV, lambda {2 / kappa * bohr:.2f} nm")
print(f"  donor at interface: {edge * ry:.2f} meV")
print(f"  barrier mass {barrier_mass} for {mass}: diagonalized"
      f" {same_mass * ry:.2f} -> {heavy * ry:.2f} meV")
print(f"  zero-width limit with that mass: {thin_heavy:.3f} Ry at L=0.001,"
      f" mass ratio {ratio:.3f}")
print(f"  permittivity {barrier_eps} everywhere: {low_eps:.2f} meV")
print(f"  nonparabolic in-plane mass rise, rough estimate 2 E_0/gap, gap {gap_meV:.0f} meV:"
      f" {200 * level_meV / gap_meV:.1f} %")
print(f"  square-lattice donor spacing (random donors: mean nearest neighbour half of it) at {sheet_cm2:.0e} cm^-2: {1e7 / sheet_cm2**0.5:.0f} nm")

# Thermal ionization from charge neutrality: one subband, spin-degenerate donor
states = mass * const.m_e / (np.pi * const.hbar**2)
donors = sheet_cm2 * 1e4
fractions = []
for T in (300.0, 77.0, 10.0):
    kT = const.k * T
    depth = central * ry * 1e-3 * const.e / kT

    def excess(x):
        return (states * kT * np.logaddexp(0, x) / donors
                - 1 / (1 + 2 * np.exp(x + depth)))

    x = brentq(excess, -200, 50)
    fractions.append(1 / (1 + 2 * np.exp(x + depth)))
    print(f"  {T:.0f} K: kT {kT / const.e * 1e3:.2f} meV,"
          f" ionized fraction {fractions[-1]:.4f}")
assert fractions[0] > fractions[1] > fractions[2]

print("all tests passed")
```

Printed output:

```
effective Rydberg 5.478 meV, effective Bohr radius 10.19 nm
barrier 240 meV = 43.81 Ry
bulk donor energy from diagonalization -0.99975 Ry
narrow-well slope: computed 4.757, formula 4.758 Ry per Bohr radius
wide well, (E_b-1) L^2/pi^2 at L=150: 0.9997
interface donor, infinite well, L=100: 0.2510 Ry
Infinite well: L (a), lambda (a), E_b variational, diagonalized (Ry)
   0.01  0.5059  3.9534  3.9538
   0.10  0.5530  3.6031  3.6317
   0.50  0.6973  2.7539  2.8567
   1.00  0.8110  2.2519  2.3686
   2.00  0.9447  1.7677  1.8653
   5.00  1.0609  1.2810  1.3204
  10.00  1.0395  1.0908  1.0976
thin finite well, (E_b-1)/(V0 L/2) at L=0.0001: 0.9989
thin finite well, L=0.002, diagonalized: 1.048 Ry
Width nm; E_b meV: infinite, finite, finite diagonalized; E_0 meV; share in barrier
   0.5   20.75    9.33    9.55   233.9  0.950
   1.0   19.77   11.21   11.59   217.7  0.826
   2.0   18.20   12.80   13.29   173.8  0.540
   3.0   16.98   13.16   13.69   133.8  0.338
   5.0   15.16   12.81   13.39    81.7  0.147
  10.0   12.41   11.26   11.86    32.4  0.034
  20.0    9.75    9.24    9.73    10.5  0.006
  40.0    7.59    7.40    7.68     3.0  0.001
maximum, variational: 2.403 Ry = 13.16 meV at 3.16 nm
maximum, diagonalized: 2.501 Ry = 13.70 meV at 3.25 nm
smallest mean |z| of subband: 1.333 nm at width 3.53 nm
  barrier 120 meV: maximum 11.86 meV at 4.32 nm
  barrier 240 meV: maximum 13.16 meV at 3.16 nm
  barrier 480 meV: maximum 14.47 meV at 2.29 nm
Neglected effects (bindings variational unless marked), 5 nm well, central donor 12.81 meV, lambda 8.00 nm
  donor at interface: 9.86 meV
  barrier mass 0.092 for 0.067: diagonalized 13.39 -> 13.76 meV
  zero-width limit with that mass: 1.406 Ry at L=0.001, mass ratio 1.373
  permittivity 12.0 everywhere: 14.47 meV
  nonparabolic in-plane mass rise, rough estimate 2 E_0/gap, gap 1500 meV: 10.9 %
  square-lattice donor spacing (random donors: mean nearest neighbour half of it) at 1e+10 cm^-2: 100 nm
  300 K: kT 25.85 meV, ionized fraction 0.9581
  77 K: kT 6.64 meV, ionized fraction 0.6655
  10 K: kT 0.86 meV, ionized fraction 0.0007
all tests passed
```
